# Orbital instabilities and poles in Hartree-Fock and MP2 force constants

**Q.** Computed frequencies of some radicals come back far too high or imaginary, and MP2 can be worse than Hartree-Fock. I am told that an orbital instability is to blame. What is unstable, and how does it reach a nuclear vibration?

**A.** A harmonic frequency is $\omega=\sqrt{k/\mu}$ with $k=d^2E/dx^2$ along a nuclear coordinate $x$, and the orbitals readjust as $x$ changes. Write the orbital coefficients as $S(x)^{-1/2}C_0\,e^{K}$, with $S$ the basis overlap, $C_0$ a fixed orthogonal matrix and $K$ real and antisymmetric, $K_{ai}=-K_{ia}=\kappa_{ai}$ for virtual $a$ and occupied $i$. The determinant energy is then a smooth function $E(x,\kappa)$. Subscripts denote partial derivatives at the self-consistent solution, $H=E_{\kappa\kappa}$ is the orbital Hessian and $b=E_{\kappa x}$.

To second order the density matrix changes by $\delta P_{ai}=\delta P_{ia}=\kappa_{ai}$, $\delta P_{ab}=\sum_i\kappa_{ai}\kappa_{bi}$, $\delta P_{ij}=-\sum_a\kappa_{ai}\kappa_{aj}$. The energy is quadratic in $P$, so $\delta E=\mathrm{tr}\,F\delta P+\tfrac12\sum\delta P_{pq}[(pq|rs)-(ps|rq)]\delta P_{rs}$ over spin orbitals, with $F$ the Fock matrix. The trace gives $2\sum F_{ai}\kappa_{ai}+\sum\kappa_{ai}^2(\varepsilon_a-\varepsilon_i)$ in canonical orbitals. The four index orders of the pair $(ai),(bj)$ give $(ai|bj)$ four times and $(ab|ij)$, $(aj|bi)$ twice each. Hence $E_\kappa=2F_{ai}$ and

$$H_{ai,bj}=2\delta_{ab}\delta_{ij}(\varepsilon_a-\varepsilon_i)+4(ai|bj)-2(ab|ij)-2(aj|bi).$$

The negative integrals can cancel the orbital gap, so an eigenvalue $\lambda$ of $H$ can vanish while $\varepsilon_a-\varepsilon_i$ stays large. That is the instability.

The self-consistent condition $E_\kappa(x,\kappa(x))=0$ holds at each $x$. Its derivative is $b+HU=0$, with $U=d\kappa/dx$, so $U=-H^{-1}b$. The gradient is $dE/dx=E_x+E_\kappa\cdot U=E_x$. One more derivative gives $E_{xx}+b\cdot U$, and with eigenvectors $v_i$ and $b_i=v_i\cdot b$,

$$k_{\rm HF}=E_{xx}-\sum_i\frac{b_i^2}{\lambda_i}.$$

This is a first-order pole in $\lambda$. On the stable side, $\lambda>0$, it lowers $k$ and drives the frequency imaginary. On the saddle side, $\lambda<0$, it raises $k$. The gradient carries no $U$ and stays finite.

**Q.** Then each zero of the Hessian spoils some frequency?

**A.** No, the residue $b_i^2$ must be nonzero. Suppose an operation leaves the Hamiltonian, the displacement and the reference determinant unchanged but sends the amplitude $\kappa_a$ of a mode to $-\kappa_a$. Then $E$ is even in $\kappa_a$ at each $x$, and $b_a=E_{ax}=0$. The triplet instability of a restricted closed-shell solution is such a case: exchanging $\alpha$ and $\beta$ reverses the mode, and moving nuclei does not act on spin. A second case is a $^2\Pi$ diatomic with its odd electron in $\pi_x$. Turning the determinant about the axis costs nothing, so $\lambda=0$, but the turn is odd under the reflection $x\to-x$, which preserves the determinant and the stretch.

**Q.** Why should adding correlation make matters worse?

**A.** Because the MP2 energy is not stationary in the orbitals. Define, for rotated orbitals,

$$W(x,\kappa)=\frac14\sum_{ijab}\frac{|(ia|jb)-(ib|ja)|^2}{\varepsilon_i+\varepsilon_j-\varepsilon_a-\varepsilon_b},$$

with the $\varepsilon$ from separate diagonalisation of the occupied and virtual Fock blocks. On the self-consistent path this is the MP2 correlation energy. Off the path it is one possible extension; total derivatives along the path do not depend on the choice, while single partial derivatives do. I assume an open gap, so that $W$ is smooth. The gradient is $dW/dx=W_x+W_\kappa\cdot U$, with $W_\kappa\neq0$ in general. Differentiating again,

$$k_W=W_{xx}+2W_{x\kappa}U+U\,W_{\kappa\kappa}U+W_\kappa\cdot\kappa''.$$

The second-order response $\kappa''$ comes from differentiating $E_{\kappa x}+E_{\kappa\kappa}U=0$ along the path. The first term gives $E_{\kappa xx}+E_{\kappa\kappa x}U$, the second gives $E_{\kappa\kappa x}U+E_{\kappa\kappa\kappa}UU+H\kappa''$. Solving for $\kappa''$ and setting $z=H^{-1}W_\kappa$,

$$k_W=W_{xx}+2W_{x\kappa}U+U\,W_{\kappa\kappa}U-z\cdot\left(E_{\kappa xx}+2E_{\kappa\kappa x}U+E_{\kappa\kappa\kappa}UU\right),$$

and $k_{\rm MP2}=k_{\rm HF}+k_W$. Each $U$ and each $z$ holds one inverse Hessian, so up to three factors $1/\lambda$ can meet. In $k_{\rm HF}$ the term $E_\kappa\cdot\kappa''$ vanished, and $U\,HU$ lost a power because $H$ itself is $\lambda$ along the soft mode. Neither saving is guaranteed for $W$.

**Q.** Which power is it, two or three?

**A.** Symmetry decides. Here are three cases in which the soft mode has $b\neq0$; they are not an exhaustive list.

First, a symmetric structure whose soft mode $a$ and coordinate $x$ both break a symmetry. At $x=0$, $W$ is even in $\kappa_a$, so $z_a=0$, and $z$ lives in the symmetric modes $s$, where $H$ is taken to be regular. With $U_a=-b_a/\lambda$ the terms with two factors $U_a$ lead:

$$k_{\rm MP2}\to\frac{b_a^2}{\lambda^2}\Big(W_{aa}-\sum_s z_sE_{saa}\Big).$$

The pole is of second order and has the same sign on both sides of $\lambda=0$, set by the bracket.

Second, the symmetry-broken solution just past the instability, for one rotation. At $x=0$ let $E=\tfrac12\lambda_0\kappa^2+\tfrac14c\kappa^4$ with $\lambda_0<0<c$. Stationarity gives $\kappa_0^2=-\lambda_0/c$, and there $\lambda=\lambda_0+3c\kappa_0^2=-2\lambda_0=2c\kappa_0^2$. To leading order $W_\kappa=W_{\kappa\kappa}\kappa_0$ and $E_{\kappa\kappa\kappa}=6c\kappa_0$, whose product is $6c\kappa_0^2W_{\kappa\kappa}=3\lambda W_{\kappa\kappa}$. The cubic term is $-3W_{\kappa\kappa}b^2/\lambda^2$. The term in $E_{\kappa\kappa x}$ is weaker, because $E_{\kappa\kappa x}$ is also odd under the symmetry and proportional to $\kappa_0$, which leaves $\kappa_0^2/\lambda^2\propto1/\lambda$. Adding $W_{\kappa\kappa}U^2$,

$$k_{\rm MP2}\to(1-3)\frac{b^2W_{\kappa\kappa}}{\lambda^2}=-\frac{2b^2W_{\kappa\kappa}}{\lambda^2},$$

second order again, with the opposite sign.

Third, a soft mode $v_1$ with the full symmetry of the reference, where nothing forces $W_1=W_\kappa\cdot v_1$ or $E_{111}$ to vanish. Then $z_1=W_1/\lambda$, and

$$k_{\rm MP2}\to-\frac{W_1E_{111}b_1^2}{\lambda^3},\qquad\frac{dW}{dx}\to-\frac{W_1b_1}{\lambda}.$$

The force constant has a third-order pole and the MP2 force diverges too. Here the solution ends in a fold. Expanding $E_\kappa=0$ about the point $(x_c,\kappa_c)$ where $\lambda=0$, for one rotation, gives $b(x-x_c)+\tfrac12E_{\kappa\kappa\kappa}(\kappa-\kappa_c)^2=0$, and $\lambda=E_{\kappa\kappa\kappa}(\kappa-\kappa_c)$ to leading order. Eliminating $\kappa$, $\lambda^2=2bE_{\kappa\kappa\kappa}(x_c-x)$. In terms of geometry, $k_{\rm HF}\propto|x_c-x|^{-1/2}$ and $k_{\rm MP2}\propto|x_c-x|^{-3/2}$.

A vanishing $b$ does not by itself protect MP2. If the soft mode has the full symmetry and $x$ breaks a symmetry, then $b_1=U_1=0$ and $k_{\rm HF}$ has no pole, but $z_1=W_1/\lambda$ multiplies $E_{1xx}+2E_{1\kappa x}U+E_{1\kappa\kappa}UU$, which symmetry allows, so $k_W$ has a first-order pole when $W_1$ and that sum stay nonzero as $\lambda\to0$. Just past a symmetry-breaking instability both can be proportional to $\kappa_0$, their product to $\lambda$, and $k_W$ stays finite; the unrestricted branch of the model below, just past $D=-2t$ with $x=\epsilon$, has $k_W\to-0.18/t$.

**Q.** Can I see this in something small enough to work by hand?

**A.** Take two sites and two electrons, with hopping $t$, site energies $\pm\epsilon$, on-site repulsion $U_0$ and intersite repulsion $V$, so that $(pq|rs)$ couples the site densities $p_mq_m$ and $r_ns_n$ by $U_0$ for $m=n$ and $V$ otherwise. Let $D=V-U_0$. A distortion $q$ gives $\epsilon=gq$, so the electronic force constant is $g^2\,d^2E/d\epsilon^2$, and I quote $d^2E/d\epsilon^2$ in $1/t$. The parameters $t=1$, $V=4t$ are round choices; $D>0$ is chosen to favour putting both electrons on one site. This needs an effective interaction: $D>0$ makes $(ov|ov)$ negative below, which a bare Coulomb repulsion cannot do, and the singlet instability of the model exists only through that sign. Minimal-basis H$_2$ has $D<0$ and no such instability. The model illustrates the orders of the poles and does not represent a real two-electron bond.

The orbitals are $o=(\cos\theta,\sin\theta)$ and $v=(-\sin\theta,\cos\theta)$ with $\theta=\pi/4+\kappa$. With $C=\cos2\kappa$ and $S=\sin2\kappa$, the site densities are $(1\mp S)/2$ for $o$, $(1\pm S)/2$ for $v$ and $\mp C/2$ for the product $ov$. Using $S^2=1-C^2$: $h_{oo}=-h_{vv}=-tC-\epsilon S$, $(oo|oo)=U_0+DC^2/2$, $(oo|vv)=V-DC^2/2$ and $(ov|ov)=-DC^2/2$. Then

$$E=2h_{oo}+(oo|oo)=-2tC-2\epsilon S+U_0+\tfrac12DC^2.$$

The orbital energies are $h_{oo}+(oo|oo)$ and $h_{vv}+2(oo|vv)-(ov|ov)$, with difference $\Delta=2tC+2\epsilon S+V+D-DC^2$. The one double excitation gives

$$W=-\frac{(ov|ov)^2}{2\Delta}=-\frac{D^2C^4}{8\Delta}.$$

Near $\kappa=\epsilon=0$, $C\approx1-2\kappa^2$ and $S\approx2\kappa$, so $E\approx{\rm const}+(4t-2D)\kappa^2-4\epsilon\kappa$. This gives $\lambda=8t-4D$, $b=-4$, $U=1/(2t-D)$ and $k_{\rm HF}=-4/(2t-D)$. Here one angle $\kappa$ turns both spins, so $\lambda=E_{\kappa\kappa}$ is twice the eigenvalue $4t-2D$ of the spin-orbital $H$; the combinations $b^2/\lambda$ and $W_{\kappa\kappa}/\lambda$ do not depend on this normalisation. Likewise $C^4\approx1-8\kappa^2$ and $\Delta\approx\Delta_0+4(D-t)\kappa^2+4\epsilon\kappa$ with $\Delta_0=2t+V$, so

$$W\approx-\frac{D^2}{8\Delta_0}\Big[1-8\kappa^2-\frac{4(D-t)\kappa^2+4\epsilon\kappa}{\Delta_0}\Big],$$

$$W_{\kappa\kappa}=\frac{D^2}{\Delta_0}\Big[2+\frac{D-t}{\Delta_0}\Big],\qquad W_{\kappa\epsilon}=\frac{D^2}{2\Delta_0^2},\qquad W_{\epsilon\epsilon}=W_\kappa=0.$$

At $D=1.9\,t$: $\lambda=0.4\,t$, $U=10/t$, $k_{\rm HF}=-40$, $W_{\kappa\kappa}=(3.61/6)(2.15)=1.2936\,t$ and $W_{\kappa\epsilon}=3.61/72=0.0501$. Then $k_{\rm MP2}=-40+2(0.0501)(10)+1.2936(100)=90.36$.

The model can be solved in full. The singlets are the two ionic states at $U_0\pm2\epsilon$ and the covalent state at $V$, each ionic state coupled to it by $-\sqrt2\,t$. At $\epsilon=0$ the even ionic combination couples by $-2t$, so $E_0=(U_0+V)/2-r$ with $r=\sqrt{D^2/4+4t^2}$. The odd combination lies at $U_0$, a gap $r-D/2>0$ above. The eigenvector obeys $(r-D/2)c_+=2tc_0$, and $4t^2=(r-D/2)(r+D/2)$ turns this into $c_+^2=(r+D/2)/2r$. The perturbation links even and odd ionic states by $2\epsilon$, the second-order energy is $-4\epsilon^2c_+^2/(r-D/2)$, and the curvature is $-8c_+^2/(r-D/2)$. At $D=2t$, $r=\sqrt5\,t$ and this is $-8(0.7236)/1.2361=-4.683$.

| $D/t$ | HF | MP2 | OO-MP2 | full solution |
|---|---|---|---|---|
| 1.00 | −4.000 | −3.639 | −3.667 | −3.183 |
| 1.50 | −8.000 | −4.750 | −5.663 | −3.899 |
| 1.90 | −40.0 | 90.4 | −9.212 | −4.522 |
| 1.99 | −400 | 13900 | −10.595 | −4.667 |
| 2.01 | 400 | 14989 | −10.953 | −4.700 |
| 2.10 | 40.0 | 199.3 | −12.877 | −4.847 |

The OO-MP2 column is orbital-optimised MP2. Hartree-Fock changes sign through $D=2t$, MP2 rises on both sides with residue $b^2W_{\kappa\kappa}=16(1.4444)=23.11\,t$, and the full solution passes smoothly.

**Q.** Does the model also show your other cases?

**A.** It does. The stationarity condition is $E_\kappa=4tS-4\epsilon C-2DCS=0$, that is $\epsilon=t\tan2\kappa-\tfrac12D\sin2\kappa$. At $\epsilon=0$ and $D>2t$ the broken solution has $C=2t/D$. Central differences of reconverged solutions in 80-digit arithmetic give, at $D=2.00001\,t$, $\lambda=8.0\times10^{-5}\,t$, which is $-2\lambda_0$ for $\lambda_0=8t-4D$, and $k_{\rm MP2}\lambda^2/(b^2W_{\kappa\kappa})=-2.0001$.

The fold is where $d\epsilon/d\kappa=2t/C^2-DC=0$, or $C^3=2t/D$. For $D=3t$ the branch with charge on the disfavoured site ends at $\kappa_c=-0.2541$ rad, $\epsilon_c=0.1729\,t$. Differentiating the closed forms there gives $b=-4C=-3.494$, $W_\kappa=-0.5065\,t$ and $E_{\kappa\kappa\kappa}=-30.61\,t$. The residue is $-(0.5065)(30.61)(3.494)^2\approx-189\,t^2$, so MP2 runs to imaginary frequencies. Logarithmic slopes between points $10^{-5}$ and $10^{-6}$ rad from $\kappa_c$, by the same differences, are $0.000$, $-1.000$, $-1.000$ and $-3.000$ in $\lambda$ for the HF force, HF curvature, correlation force and MP2 curvature.

For the triplet mode, rotate $\alpha$ by $\kappa$ and $\beta$ by $-\kappa$. The $\epsilon S$ terms cancel between the spins, so $b_T=0$. The densities $(1\mp S)/2$ and $(1\pm S)/2$ repel by $(U_0+V)/2+DS^2/2$, so $E\approx{\rm const}+(4t+2D)\kappa^2$ and $\lambda_T=8t+4D$. It vanishes at $D=-2t$, where $U=1/4t$, $W_{\kappa\kappa}=(4/6)(1.5)=1.0\,t$ and $W_{\kappa\epsilon}=0.0556$. The curvatures are $-1.000$ and $-1+0.0278+0.0625=-0.910$, both finite.

**Q.** What is the physical reason that MP2 overshoots where the true energy is smooth?

**A.** The stiffness that should resist the orbital response is that of the correlated energy. Optimise $\kappa$ for $L=E+W$ at a symmetric point with one rotation. The derivation of $k_{\rm HF}$ applies to any function stationary in $\kappa$, so

$$k_{\rm OO}=L_{xx}-\frac{(b+W_{\kappa x})^2}{\lambda+W_{\kappa\kappa}}.$$

With the extension of $W$ defined above this is orbital-optimised MP2. It is finite at $\lambda=0$ when $W_{\kappa\kappa}\ne0$; its own pole sits at $\lambda=-W_{\kappa\kappa}$. To first order in $W$, $(b+W_{\kappa x})^2\approx b^2+2bW_{\kappa x}$ and $1/(\lambda+W_{\kappa\kappa})\approx1/\lambda-W_{\kappa\kappa}/\lambda^2$, which gives

$$L_{xx}-\frac{b^2}{\lambda}-\frac{2bW_{\kappa x}}{\lambda}+\frac{b^2W_{\kappa\kappa}}{\lambda^2}.$$

With $U=-b/\lambda$ this is $k_{\rm MP2}$ term by term. The double pole is the first correction to the Hartree-Fock pole in a geometric series in $W_{\kappa\kappa}/\lambda$, used outside its range $|W_{\kappa\kappa}/\lambda|<1$. In the model the ratio is $0.333/4=0.083$ at $D=t$, where MP2 and OO-MP2 differ by 0.8% of the latter, and $1.2936/0.4=3.2$ at $D=1.9\,t$, where OO-MP2 gives $-(0.0501-4)^2/1.6936=-9.21$ against $+90.4$. Removing the pole does not make the value accurate: at $D=2t$, $-10.77$ is 2.3 times the full solution. A positive $W_{\kappa\kappa}$ means that correlation favours the symmetric orbitals which the mean field is about to leave. With one rotation the symmetric-case MP2 pole then points toward high frequencies, as in this model; with several, the sign is that of $W_{aa}-\sum_sz_sE_{saa}$.

Full configuration interaction shows how the poles cancel. Its energy $\mathcal E(x)$ does not depend on $\kappa$, so its correlation energy is $W=\mathcal E-E$, with $W_\kappa=0$ on the path, $W_{x\kappa}=-b$ and $W_{\kappa\kappa}=-H$. Then $z=0$ and $k_W=W_{xx}+2bH^{-1}b-bH^{-1}b=\mathcal E_{xx}-E_{xx}+bH^{-1}b$, which removes the Hartree-Fock pole and leaves $\mathcal E_{xx}$. The formula for $k_W$ used nothing about MP2 beyond smoothness, so it holds for other correlation energies built on Hartree-Fock orbitals, with residues that measure their sensitivity to the orbitals.

**Q.** Does this account for a real molecule, say NO?

**A.** Take NO ($^2\Pi$) with unrestricted Hartree-Fock and all-electron UMP2 in the 6-31G* basis with spherical d functions, and $\mu=7.466$ u for the common isotopes. The determinant was minimised by Newton steps over the 113 rotations that keep both reflection planes, which are those the symmetry argument allows to couple to the stretch. An open shell has no $\alpha\leftrightarrow\beta$ symmetry to protect a spin-polarising mode. The lowest eigenvalue $\lambda_1$ of $H$ in this block behaves as follows.

| $R$/Å | $\lambda_1/E_h$ | $\langle S^2\rangle$ |
|---|---|---|
| 1.06 | 0.212 | 0.759 |
| 1.10 | 0.133 | 0.762 |
| 1.14 | 0.065 | 0.776 |
| 1.16 | 0.055 | 0.820 |
| 1.18 | 0.091 | 0.913 |
| 1.22 | 0.198 | 1.097 |

On the sampled points $\lambda_1$ dips to 0.055 and recovers without reaching zero, while spin contamination sets in. The scan shows a soft mode rather than a pole, but its step is 0.02 Å and it keeps only minima, so it does not prove that $\lambda_1$ stays positive between the points. A step of 0.004 Å between 1.146 and 1.174 Å lowers the minimum to 0.053, near 1.154 Å. The axial zero mode has $|\lambda|$ and $|b|$ at round-off level.

Derivatives in $R$ are five-point differences with step 0.002 bohr: $E_{xx}$ and $b$ at frozen $\kappa$. Force constants are in $E_h/{\rm bohr}^2$. At the UHF minimum, 1.1263 Å, $\lambda_1=0.0857\,E_h$ and $|b_1|=0.0731\,E_h$/bohr. The soft term is $-0.0731^2/0.0857=-0.062$, the other modes give $-5.854$, $E_{xx}=7.323$, and $k=1.406$, or 2231 cm⁻¹. The soft mode contributes 4% of $k$.

At the UMP2 minimum, 1.1431 Å, $\lambda_1=0.0607\,E_h$, the next eigenvalue is $0.402\,E_h$, $|b_1|=0.1058\,E_h$/bohr and $|U_1|=1.744$/bohr. The mean-field part is $6.8143-0.1845-5.5080=1.1218$. To sort $k_W$ by powers of $1/\lambda_1$, write $U=U_r+U_1v_1$. The second derivatives of $W$ and of $E_\kappa$ along a path $\kappa=U\,\delta x$ are quadratic in $U$, so the three paths $U_r$ and $U_r\pm U_1v_1$ separate the parts of order 0, 1 and 2 in $U_1$. The contraction with $z$ is split into its $v_1$ part, which adds one power, and the rest; both are directional differences of $W$ in $\kappa$. For powers 0 to 3 the terms are

$$k_W=-0.0417+0.0203+3.5363-0.3679=3.147,$$

so $k_{\rm UMP2}=1.122+3.147=4.269$. Since $\omega\propto\sqrt k$, the frequency is $2231\sqrt{4.269/1.406}=3887$ cm⁻¹, about twice the measured value, which is roughly 1900 cm⁻¹. Dropping each term that holds $\lambda_1$ leaves $6.8143-5.5080-0.0417=1.26$, or 2115 cm⁻¹. About 70% of $k_{\rm UMP2}$ comes from one orbital mode. The 2115 is a bookkeeping remainder at the UMP2 geometry and not a prediction; these are harmonic values in a small basis. The UMP2 frequency is not converged in the basis: it is about 3660 cm⁻¹ in cc-pVDZ, 3540 in 6-311G* and 3230 in cc-pVTZ (minimum at 1.136 Å, about 1.7 times the measured value), while UHF stays within 2220–2250 cm⁻¹ and $\lambda_1$ near the UMP2 minimum within 0.06–0.07 $E_h$. The split into terms also depends slightly on the frame in which $\kappa$ is frozen: fixing the occupied AO coefficients instead of using $S^{-1/2}$ gives $|b_1|=0.104\,E_h$/bohr and a remainder of 2111 cm⁻¹, with the share still 70%.

**Q.** By your symmetry rule the cubic term should lead here, yet the quadratic one is ten times larger. Why?

**A.** The rule orders terms as $\lambda\to0$, and at $\lambda_1=0.06\,E_h$ the residues decide. With $|W_1|=0.0443\,E_h$ and $|E_{111}|=0.1655\,E_h$, the cubic term has size $(0.0443/0.0607)(0.1655)(1.744)^2=0.37$. Of the quadratic term, $W_{11}U_1^2=0.4435(1.744)^2=1.35$, with $W_{11}$ positive as in the model. The remaining 2.19 is the sum of $-\sum_rz_rE_{r11}U_1^2$ over the stiff modes and $-2z_1U_1(E_{11x}+\sum_rE_{11r}U_r)$, which were not separated. Why $W_1$ and $E_{111}$ have these sizes was not investigated.

**Q.** What should I ask for before trusting a computed frequency?

**A.** Ask for the low eigenvalues of $H$ within the symmetry of the vibration and, for a correlated method on Hartree-Fock orbitals, also in the fully symmetric block, where $z$ lives. Ask also for $b_i^2/\lambda_i$ for Hartree-Fock and $W_{ii}/\lambda_i$ for MP2. The second ratio is not a test for methods close to the exact solution: full configuration interaction has $W_{ii}/\lambda_i=-1$ for every mode, and there the poles cancel. In MP2 a large $|W_{ii}/\lambda_i|$ is a warning, but a small one is no clearance, because the $z$ terms add to the same power of $1/\lambda_i$; in NO they are the larger part. At the UMP2 minimum of NO $W_{11}/\lambda_1=0.4435/0.0607=7.3$, far above the limit of one that the one-rotation series sets, although the determinant is a minimum within this block and $\langle S^2\rangle=0.780$ is within 0.03 of the doublet value 0.75. A small $\lambda$ is a property of the mean-field solution and need not signal a near-degenerate true state: in the model at $\lambda=0$ the odd singlet lies $1.24\,t$ above the ground state. When $|W_{ii}/\lambda_i|$ approaches one in MP2, the frequency should be recomputed with a method whose energy is stationary in its own orbitals, whose Hessian $L_{\kappa\kappa}$ then needs the same inspection. The analysis assumes real rotations and a smooth $W$; a closing orbital gap puts singularities into $W$ itself, which the counting of powers of $\lambda$ does not cover.
